# The electronic drive for cation lone-pair distortion in a model series from oxide to telluride: a program that tests the result

```python
# Result under test: in a three-orbital model of a lone-pair cation between two
# anions, the electronic drive S for off-centring (energy = -S u^2) is
#     S = 2 g^2 Ps / (Ps Pa - t^2).
# Raising the anion level at fixed couplings never lowers S. In the
# series chosen here S falls from oxide to telluride because the assumed hopping
# law, with the same eta values for all anions, weakens the couplings at longer
# bonds. This does not establish the cause of the trend in real compounds.
# Symbols: Es, Ea, Ep = cation s, anion p, cation p levels; Ps = Ep-Es;
# Pa = Ep-Ea; t = coupling of s to the anion combination A; g u = coupling of
# cation p to A at displacement u; d = bond length; K = restoring stiffness.
# Energies are in eV and lengths in angstrom.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hop_unit = hartree * bohr**2
eta_sp, eta_pp = 1.4, 2.2
Es, Ep = 0.0, 7.0
K = 5.5
names = ["oxide", "sulphide", "selenide", "telluride"]
anion_levels = np.array([0.5, 1.5, 2.0, 3.0])
bonds = np.array([2.5, 2.9, 3.0, 3.15])


def couplings(d):
    t = np.sqrt(2) * eta_sp * hop_unit / d**2
    g = 2 * np.sqrt(2) * eta_pp * hop_unit / d**3
    return t, g


def h3(u, Ea, t, g, beta=0.0):
    return np.array([[Es, t, beta*u], [t, Ea, g*u], [beta*u, g*u, Ep]])


def filled_energy(h):
    # every level except the highest holds two electrons
    return 2 * np.linalg.eigvalsh(h)[:-1].sum()


def drive_numeric(builder, step=1e-3):
    # builder(u) has a spectrum even in u
    return -(filled_energy(builder(step)) - filled_energy(builder(0.0))) / step**2


def drive_formula(Ea, t, g):
    return 2 * g**2 * (Ep-Es) / ((Ep-Es)*(Ep-Ea) - t**2)


def h4(u, Ea, d, d_hop=None, linear=True):
    # orbitals: cation s, cation p, left anion p, right anion p
    # d_hop allows the couplings of another bond length to be kept
    d = d if d_hop is None else d_hop
    if linear:
        left, right = (1 - 2*u/d) / d**2, (1 + 2*u/d) / d**2
    else:
        left, right = 1 / (d+u)**2, 1 / (d-u)**2
    sl, sr = -eta_sp*hop_unit*left, eta_sp*hop_unit*right
    pl, pr = eta_pp*hop_unit*left, eta_pp*hop_unit*right
    return np.array([[Es, 0, sl, sr], [0, Ep, pl, pr],
                     [sl, pl, Ea, 0], [sr, pr, 0, Ea]])


# The three-orbital couplings follow from projecting the two-anion problem.
project = np.array([[1, 0, 0, 0], [0, 0, -1/np.sqrt(2), 1/np.sqrt(2)],
                    [0, 1, 0, 0]])
for Ea, d in zip(anion_levels, bonds):
    t, g = couplings(d)
    step = 1e-4
    plus = project @ h4(step, Ea, d, linear=False) @ project.T
    minus = project @ h4(-step, Ea, d, linear=False) @ project.T
    centre = project @ h4(0.0, Ea, d, linear=False) @ project.T
    assert abs(centre[0, 1] - t) < 1e-10
    assert abs(centre[1, 2]) < 1e-10
    assert abs((plus[1, 2] - minus[1, 2]) / (2*step) - g) < 1e-5

# Drive, s weight and on-site s-p density for each anion.
weights, drives, s_parts, asymmetries = [], [], [], []
for Ea, d in zip(anion_levels, bonds):
    t, g = couplings(d)
    S = drive_numeric(lambda u: h3(u, Ea, t, g))
    assert abs(S / drive_formula(Ea, t, g) - 1) < 1e-5
    S_without_s = drive_numeric(lambda u: h3(u, Ea, 0.0, g))
    D = (Ep-Es)*(Ep-Ea) - t**2
    assert abs((S-S_without_s) - 2*g**2*t**2/((Ep-Ea)*D)) < 1e-4
    vectors = np.linalg.eigh(h3(0.0, Ea, t, g))[1]
    weight = vectors[0, 1]**2
    delta = Ea - Es
    assert abs(weight - 0.5*(1-delta/np.sqrt(delta**2+4*t**2))) < 1e-10
    step = 1e-4
    filled = np.linalg.eigh(h3(step, Ea, t, g))[1][:, :2]
    asymmetry = abs(2 * (filled @ filled.T)[0, 2]) / step
    assert abs(asymmetry - 2*g*t/D) < 1e-5
    weights.append(weight)
    drives.append(S)
    s_parts.append(S - S_without_s)
    asymmetries.append(asymmetry)
for series in (weights, drives, s_parts, asymmetries):
    assert np.all(np.diff(series) < 0)

# General level-shift theorem, including direct s-p mixing on the cation.
rng = np.random.default_rng(4)
for _ in range(40):
    Ea, t = rng.uniform(-1, 3), rng.uniform(0.5, 2.5)
    beta, g = rng.uniform(-3, 3, 2)
    shift = 0.01
    high = drive_numeric(lambda u: h3(u, Ea+shift, t, g, beta))
    low = drive_numeric(lambda u: h3(u, Ea-shift, t, g, beta))
    response = np.linalg.solve(Ep*np.eye(2) - np.array([[Es, t], [t, Ea]]),
                               np.array([beta, g]))
    assert abs((high-low)/(2*shift) - 2*response[1]**2) < 1e-3

# Separate the level shift from the changes of the couplings.
t_ox, g_ox = couplings(bonds[0])
t_te, g_te = couplings(bonds[-1])
Ea_ox, Ea_te = anion_levels[0], anion_levels[-1]
levels_only = drive_numeric(lambda u: h3(u, Ea_te, t_ox, g_ox))
couplings_only = drive_numeric(lambda u: h3(u, Ea_ox, t_te, g_te))
t_only = drive_numeric(lambda u: h3(u, Ea_ox, t_te, g_ox))
assert levels_only > drives[0] > couplings_only

# Pure on-site s-p coupling of unit strength: contributions of filled levels.
channel = []
for Ea in (Ea_ox, Ea_te):
    energy, vector = np.linalg.eigh(np.array([[Es, t_ox], [t_ox, Ea]]))
    parts = 2 * vector[0]**2 / (Ep - energy)
    total = drive_numeric(lambda u: h3(u, Ea, t_ox, 0.0, 1.0))
    assert abs(parts.sum() - total) < 1e-5
    channel.append((parts[1], parts[0], total))
assert channel[1][0] < channel[0][0]
assert channel[1][2] > channel[0][2]


def well(u, Ea, t, g):
    change = filled_energy(h3(u, Ea, t, g)) - filled_energy(h3(0, Ea, t, g))
    return 0.5*K*u**2 + change


# Off-centre minimum with linear coupling: direct minimization against the
# stationarity equation. With the full hopping law and the same harmonic K the
# oxide has no off-centre minimum.
best = minimize_scalar(lambda u: well(u, Ea_ox, t_ox, g_ox),
                       bounds=(0.01, 1.2), method="bounded",
                       options={"xatol": 1e-8})
Ps, Pa = Ep-Es, Ep-Ea_ox
x = brentq(lambda y: 2*y + Pa - t_ox**2*Ps/(y+Ps)**2 - 4*g_ox**2/K, 0, 5)
u_formula = np.sqrt(x*(x + Pa - t_ox**2/(x+Ps))) / g_ox
assert abs(best.x - u_formula) < 1e-4
assert best.fun < 0
for Ea, d, S in zip(anion_levels[1:], bonds[1:], drives[1:]):
    t, g = couplings(d)
    assert K > 2*S
    assert all(well(u, Ea, t, g) > 0 for u in np.linspace(0.02, 1.2, 60))

# Neglected second anion combination and curvature of the hopping law.
four_linear = [drive_numeric(lambda u: h4(u, Ea, d))
               for Ea, d in zip(anion_levels, bonds)]
four_full = [drive_numeric(lambda u: h4(u, Ea, d, linear=False))
             for Ea, d in zip(anion_levels, bonds)]
four_levels_only = drive_numeric(lambda u: h4(u, Ea_te, bonds[-1], bonds[0]))
assert np.all(np.diff(four_linear) < 0)
assert np.all(np.diff(four_full) < 0)
assert four_levels_only > four_linear[0]

# Other estimates for the limits of the example.
limit_m = np.log(drives[0]/drives[-1]) / np.log(bonds[-1]/bonds[0])
pair_m = np.log(np.array(drives[:-1])/drives[1:]) / np.log(bonds[1:]/bonds[:-1])
K_te_steep = K * (bonds[0]/bonds[-1])**6
spin_orbit = 0.8
S_te_so = drive_numeric(lambda u: h3(u, Ea_te+spin_orbit/3, t_te, g_te))
low_oxide_level = -1.0
S_low_oxide = drive_numeric(lambda u: h3(u, low_oxide_level, t_ox, g_ox))
d = bonds[0]
u0 = best.x
true_coupling = eta_pp*hop_unit*(1/(d-u0)**2 - 1/(d+u0)**2)/np.sqrt(2)
temperature = 300.0
thermal = const.k * temperature / const.e

print(f"Input: Es = {Es:.1f} eV, Ep = {Ep:.1f} eV, K = {K:.1f} eV/A^2")
print(f"Input: eta_sp = {eta_sp:.1f}, eta_pp = {eta_pp:.1f} (no unit)")
print(f"hbar^2/m = {hop_unit:.3f} eV A^2")
for i, name in enumerate(names):
    t, g = couplings(bonds[i])
    top = np.linalg.eigvalsh(h3(0, anion_levels[i], t, g))[1]
    print(f"{name}: Ea = {anion_levels[i]:.1f} eV, d = {bonds[i]:.2f} A")
    print(f"  t = {t:.3f} eV, g = {g:.3f} eV/A, gap = {Ep-top:.3f} eV")
    print(f"  s weight of upper filled level = {weights[i]:.3f} (no unit)")
    print(f"  drive S = {drives[i]:.3f}, part due to s = {s_parts[i]:.4f} eV/A^2")
    print(f"  s-p density per displacement = {asymmetries[i]:.4f} 1/A")
    print(f"  2S/K = {2*drives[i]/K:.3f} (no unit), K-2S = {K-2*drives[i]:.3f} eV/A^2")
print("Oxide changed towards telluride, drive S:")
print(f"  level only = {levels_only:.3f} eV/A^2")
print(f"  t only = {t_only:.3f} eV/A^2")
print(f"  t and g only = {couplings_only:.3f} eV/A^2")
print("Unit s-p coupling (1 eV/A), oxide t; upper, lower, total:")
for label, row in zip(("oxide level", "telluride level"), channel):
    print(f"  {label}: {row[0]:.4f}, {row[1]:.4f}, {row[2]:.4f} eV/A^2")
print(f"Oxide off-centre shift (linear coupling; no minimum with full hopping law) = {u0:.3f} A = {u0/10:.4f} nm")
print(f"Oxide rise of empty level x = {x:.3f} eV")
print(f"Oxide well depth (linear coupling) = {-best.fun:.4f} eV")
print(f"Thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print(f"True/linear p-A coupling at this shift = {true_coupling/(g_ox*u0):.3f} (no unit)")
print("Four-orbital drive, linear hopping / full hopping law:")
for name, a, b in zip(names, four_linear, four_full):
    print(f"  {name}: {a:.3f} / {b:.3f} eV/A^2")
print(f"Four-orbital oxide, level shift only = {four_levels_only:.3f} eV/A^2")
print(f"Limit of m for K ~ d^-m, oxide to telluride = {limit_m:.2f} (no unit)")
print(f"Smallest limit of m between neighbours = {pair_m.min():.2f} (no unit)")
print(f"Telluride 2S/K for m = 6: {2*drives[-1]/K_te_steep:.3f} (no unit)")
print(f"Telluride S with Ea raised by a third of the {spin_orbit:.1f} eV spin-orbit splitting, orbital mixing neglected = {S_te_so:.3f} eV/A^2")
print(f"Oxide S with Ea = {low_oxide_level:.1f} eV: {S_low_oxide:.3f} eV/A^2")
print("tests ok")
```

Printed output:

```
Input: Es = 0.0 eV, Ep = 7.0 eV, K = 5.5 eV/A^2
Input: eta_sp = 1.4, eta_pp = 2.2 (no unit)
hbar^2/m = 7.620 eV A^2
oxide: Ea = 0.5 eV, d = 2.50 A
  t = 2.414 eV, g = 3.035 eV/A, gap = 4.323 eV
  s weight of upper filled level = 0.448 (no unit)
  drive S = 3.250, part due to s = 0.4162 eV/A^2
  s-p density per displacement = 0.3693 1/A
  2S/K = 1.182 (no unit), K-2S = -0.999 eV/A^2
sulphide: Ea = 1.5 eV, d = 2.90 A
  t = 1.794 eV, g = 1.944 eV/A, gap = 4.306 eV
  s weight of upper filled level = 0.307 (no unit)
  drive S = 1.500, part due to s = 0.1254 eV/A^2
  s-p density per displacement = 0.1977 1/A
  2S/K = 0.545 (no unit), K-2S = 2.500 eV/A^2
selenide: Ea = 2.0 eV, d = 3.00 A
  t = 1.676 eV, g = 1.756 eV/A, gap = 4.048 eV
  s weight of upper filled level = 0.244 (no unit)
  drive S = 1.341, part due to s = 0.1077 eV/A^2
  s-p density per displacement = 0.1829 1/A
  2S/K = 0.488 (no unit), K-2S = 2.817 eV/A^2
telluride: Ea = 3.0 eV, d = 3.15 A
  t = 1.520 eV, g = 1.517 eV/A, gap = 3.364 eV
  s weight of upper filled level = 0.149 (no unit)
  drive S = 1.254, part due to s = 0.1036 eV/A^2
  s-p density per displacement = 0.1796 1/A
  2S/K = 0.456 (no unit), K-2S = 2.992 eV/A^2
Oxide changed towards telluride, drive S:
  level only = 5.814 eV/A^2
  t only = 2.985 eV/A^2
  t and g only = 0.746 eV/A^2
Unit s-p coupling (1 eV/A), oxide t; upper, lower, total:
  oxide level: 0.2075, 0.1202, 0.3277 eV/A^2
  telluride level: 0.1777, 0.1831, 0.3608 eV/A^2
Oxide off-centre shift (linear coupling; no minimum with full hopping law) = 0.559 A = 0.0559 nm
Oxide rise of empty level x = 0.465 eV
Oxide well depth (linear coupling) = 0.0712 eV
Thermal energy at 300 K = 0.0259 eV
True/linear p-A coupling at this shift = 1.108 (no unit)
Four-orbital drive, linear hopping / full hopping law:
  oxide: 2.492 / 5.257 eV/A^2
  sulphide: 1.199 / 2.639 eV/A^2
  selenide: 1.052 / 2.326 eV/A^2
  telluride: 0.913 / 2.021 eV/A^2
Four-orbital oxide, level shift only = 3.099 eV/A^2
Limit of m for K ~ d^-m, oxide to telluride = 4.12 (no unit)
Smallest limit of m between neighbours = 1.38 (no unit)
Telluride 2S/K for m = 6: 1.825 (no unit)
Telluride S with Ea raised by a third of the 0.8 eV spin-orbit splitting, orbital mixing neglected = 1.352 eV/A^2
Oxide S with Ea = -1.0 eV: 2.570 eV/A^2
tests ok
```
